\section*{Raman activity of cubic and tetragonal BaTiO3 from factor-group analysis}

\section{Problem}

Barium titanate has five atoms per primitive cell. In the cubic phase, space group $Pm\bar3m$, Ba sits at the corner $(0,0,0)$, Ti at $(\tfrac12,\tfrac12,\tfrac12)$, and the oxygens at $(\tfrac12,\tfrac12,0)$, $(\tfrac12,0,\tfrac12)$ and $(0,\tfrac12,\tfrac12)$, in units of the cell edges. In the tetragonal phase, $P4mm$, the cell is stretched along $z$ and the Ti and O sublattices shift along $z$ relative to Ba. The oxygen in line with Ti along $z$ is called apical, the other two basal.

(a) Classify the zone-centre optical phonons of both phases and decide which can scatter light in first order. (b) Find which polarized spectra show them. (c) Estimate how dark a forbidden spectrum is when the ideal conditions are relaxed.

The crystal is perfect and nonmagnetic, the phonons are harmonic, and their wavevector $\mathbf q$ tends to zero. The macroscopic electric field of polar phonons is left out at first. First-order scattering comes from the part of the electronic polarizability linear in a normal coordinate $Q_m$,
\begin{equation}
\delta\alpha_{ij}=\sum_m \alpha^{(m)}_{ij}Q_m ,\qquad \alpha^{(m)}_{ij}=\partial\alpha_{ij}/\partial Q_m .
\label{eq:raman}
\end{equation}
A mode is called active if symmetry allows a nonzero tensor $\alpha^{(m)}$. Active does not mean strong.

\section{First estimate by scaling}

Five atoms have 15 displacements. Three combinations are translations, so 12 optical branches remain. If cubic symmetry makes each level a triplet, there are $12/3=4$ frequencies. A tetragonal axis separates motion along $z$ from motion across it. If each triplet behaves like a vector, it splits into a singlet and a doublet, giving 8 frequencies: four singlets polarized along $z$ and four doublets.

For the intensity, consider one O--Ti--O chain with bond length $d$, and let each bond contribute $f(r)$ to the polarizability along the chain. Let Ti sit a distance $\delta$ from the midpoint and move by a further $u$. Then
\begin{align}
\alpha(u)&=f(d+\delta+u)+f(d-\delta-u),\\
\left.\frac{d\alpha}{du}\right|_0&=f'(d+\delta)-f'(d-\delta)=2f''(d)\,\delta+O(\delta^3).
\label{eq:chain}
\end{align}
At $\delta=0$ the lengthened and shortened bonds cancel. Off centre, the scattering amplitude grows as $\delta$ and the intensity as $\delta^2$.

The estimate therefore predicts a dark cubic phase and 8 tetragonal frequencies. It does not show that every one of the 8 is active, nor that each triplet really behaves like a vector.

\section{Exact solution}

\subsection{Characters of the displacements}

At $\mathbf q=0$ all cells move alike, so lattice translations do nothing to the displacement pattern. The patterns carry a representation of the factor group, the space group modulo translations. Both space groups are symmorphic: with the origin on Ba, every element is represented by a point operation $R$ without a fractional translation. The factor groups are $m\bar3m$ (48 operations) and $4mm$ (8).

An operation carries atom $j$ to an equivalent atom and rotates its displacement by $R$. A $3\times3$ block lies on the diagonal of the $15\times15$ matrix if the atom returns to its own site, up to a lattice vector. With $N(R)$ such atoms, the trace is
\begin{equation}
\chi(R)=N(R)\,\mathrm{tr}\,R,\qquad \mathrm{tr}\,R=\pm(1+2\cos\theta),
\label{eq:chi}
\end{equation}
with the plus sign for a rotation by $\theta$ and the minus sign for a rotation followed by inversion.

The matrices commute with the dynamical matrix, so each eigenspace carries a representation, irreducible unless levels coincide by accident. The number of times an irreducible representation $\Gamma$ occurs follows from character orthogonality. All characters here are real:
\begin{equation}
n_\Gamma=\frac1h\sum_R\chi_\Gamma(R)\chi(R),
\label{eq:reduce}
\end{equation}
where $h$ is the number of operations.

\subsection{Cubic phase}

A threefold rotation permutes the three oxygens and leaves only Ba and Ti in place, so $N=2$. A fourfold rotation about $z$ exchanges $(\tfrac12,0,\tfrac12)$ with $(0,\tfrac12,\tfrac12)$, so $N=3$; a twofold rotation about a face diagonal also exchanges two oxygens. A twofold rotation about an edge moves no atom off its site. Below, $2$ denotes the edge axes, $2'$ the face-diagonal axes, and the number in front is the class size.

\begin{center}
\begin{tabular}{lrrrrr}
 & $1$ & $8\,(3)$ & $3\,(2)$ & $6\,(4)$ & $6\,(2')$\\ \hline
$N$ & 5 & 2 & 5 & 3 & 3\\
$\mathrm{tr}\,R$ & 3 & 0 & $-1$ & 1 & $-1$\\
$\chi$ & 15 & 0 & $-5$ & 3 & $-3$\\
$T_1$ & 3 & 0 & $-1$ & 1 & $-1$\\
$T_2$ & 3 & 0 & $-1$ & $-1$ & 1
\end{tabular}
\end{center}

Inversion moves every atom to an equivalent position of its own sublattice. Hence $N(-R)=N(R)$ and $\chi(-R)=-\chi(R)$. In Eq.~\eqref{eq:reduce} the two halves of the group cancel for even ($g$) representations and add for odd ($u$) ones. For the latter, the sum over 48 operations divided by 48 equals the sum over the 24 rotations divided by 24:
\begin{align}
n_{T_{1u}}&=\frac{45+0+15+18+18}{24}=4,\\
n_{T_{2u}}&=\frac{45+0+15-18-18}{24}=1 .
\end{align}
These account for $4\times3+3=15$ dimensions, so nothing else occurs. A uniform translation is a vector, with character $\mathrm{tr}\,R$, and is therefore $T_{1u}$. Removing it gives
\begin{equation}
\Gamma_{\rm opt}(Pm\bar3m)=3T_{1u}+T_{2u}.
\end{equation}

\subsection{What the polarizability can follow}

Away from resonance $\alpha_{ij}$ is symmetric and has six components. If $\lambda_1,\lambda_2,\lambda_3$ are the eigenvalues of $R$, the eigenvalues on symmetric tensors are the products $\lambda_i\lambda_j$ with $i\le j$. Since $(\sum_i\lambda_i)^2=\sum_i\lambda_i^2+2\sum_{i<j}\lambda_i\lambda_j$,
\begin{equation}
\chi_\alpha(R)=\sum_{i\le j}\lambda_i\lambda_j
=\tfrac12\left[(\mathrm{tr}\,R)^2+\mathrm{tr}\,R^2\right].
\label{eq:sym}
\end{equation}
In the order of the table this is $6,0,2,0,2$. It is unchanged by $R\to-R$, so only even representations occur. With characters $1,1,1,1,1$ for $A_{1g}$, $2,-1,2,0,0$ for $E_g$, and the $T_2$ row for $T_{2g}$,
\begin{align}
n_{A_{1g}}&=(6+0+6+0+12)/24=1,\\
n_{E_g}&=(12+0+12+0+0)/24=1,\\
n_{T_{2g}}&=(18+0-6+0+12)/24=1 .
\end{align}
Their dimensions, $1+2+3$, exhaust the six components.

Equation~\eqref{eq:raman} must keep its form under every operation. A linear map between inequivalent irreducible representations that commutes with the group vanishes by Schur's lemma, so a mode is active if and only if its representation occurs in that of $\alpha$. In the cubic crystal this is visible from inversion alone: it reverses each optical $Q_m$ and leaves $\alpha$ unchanged, so $\alpha^{(m)}=-\alpha^{(m)}=0$. No cubic optical phonon is first-order Raman active. An antisymmetric part of $\alpha$, which resonance can introduce, is also even under inversion and does not alter this.

\subsection{Tetragonal phase}

The surviving operations keep the direction of $z$: the identity, two fourfold rotations, one twofold rotation, two mirrors $m$ normal to the edges $x,y$, and two diagonal mirrors $m'$. The fourfold rotations and $m'$ exchange the basal oxygens; the others leave all atoms on their sites. Equations~\eqref{eq:chi} and \eqref{eq:sym} give the first two rows below.

\begin{center}
\begin{tabular}{lrrrrr}
 & $1$ & $2\,(4)$ & $1\,(2)$ & $2\,(m)$ & $2\,(m')$\\ \hline
$\chi$ & 15 & 3 & $-5$ & 5 & 3\\
$\chi_\alpha$ & 6 & 0 & 2 & 2 & 2\\
$A_1$ & 1 & 1 & 1 & 1 & 1\\
$A_2$ & 1 & 1 & 1 & $-1$ & $-1$\\
$B_1$ & 1 & $-1$ & 1 & 1 & $-1$\\
$B_2$ & 1 & $-1$ & 1 & $-1$ & 1\\
$E$ & 2 & 0 & $-2$ & 0 & 0
\end{tabular}
\end{center}

In this convention $B_1$ transforms as $x^2-y^2$ with $x,y$ along the cell edges; rotating the axes by $45^\circ$ exchanges the names $B_1$ and $B_2$. The displacements reduce as
\begin{align}
n_{A_1}&=(15+6-5+10+6)/8=4,\\
n_{A_2}&=(15+6-5-10-6)/8=0,\\
n_{B_1}&=(15-6-5+10-6)/8=1,\\
n_{B_2}&=(15-6-5-10+6)/8=0,\\
n_E&=(30+0+10+0+0)/8=5 .
\end{align}
The translation along $z$ is $A_1$ and those along $x,y$ form $E$. Therefore
\begin{equation}
\Gamma_{\rm opt}(P4mm)=3A_1+B_1+4E,
\end{equation}
which is $3+1+8=12$ branches. The same sums for $\chi_\alpha$ give
\begin{align}
n_{A_1}&=(6+0+2+4+4)/8=2,\\
n_{A_2}&=(6+0+2-4-4)/8=0,\\
n_{B_1}&=(6+0+2+4-4)/8=1,\\
n_{B_2}&=(6+0+2-4+4)/8=1,\\
n_E&=(12+0-4+0+0)/8=1 .
\end{align}
Thus $\Gamma_\alpha=2A_1+B_1+B_2+E$. It contains $A_1$, $B_1$ and $E$, so every optical mode is active.

The $B_1$ mode has a simple picture. Move one basal oxygen up and the other down by the same amount. A fourfold rotation or $m'$ exchanges them and reverses the pattern; the twofold rotation and $m$ leave it alone. These are the $B_1$ characters. Since $B_1$ occurs once, this is the whole eigenvector.

\subsection{Tensors and polarized spectra}

The components $x^2+y^2$ and $z^2$ belong to $A_1$, $x^2-y^2$ to $B_1$, $xy$ to $B_2$, and $(xz,yz)$ to $E$. The Raman tensors are therefore
\begin{equation}
A_1:\ \mathrm{diag}(a_1,a_1,b_1),\qquad B_1:\ \mathrm{diag}(c_1,-c_1,0),
\end{equation}
while the $E$ partners moving along $x$ and $y$ have only $xz$ and $yz$ elements, respectively.

Polar modes also carry a field. For displacements $\mathbf u_j$ with Born charge tensors $Z_j$, the polarization is $\mathbf P=(e/V)\sum_jZ_j\mathbf u_j$ in a cell of volume $V$. A long wave has a field along $\hat{\mathbf q}$, and the vanishing longitudinal displacement field gives $\mathbf E=-\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf P)/(\varepsilon_0\varepsilon_\infty)$, with $\varepsilon_\infty$ the electronic permittivity, taken isotropic. The force $eZ_i\mathbf E$ on atom $i$ adds to the force constants
\begin{equation}
\Delta\Phi_{ij}=\frac{e^2}{\varepsilon_0\varepsilon_\infty V}
(\hat{\mathbf q}\cdot Z_i)\otimes(\hat{\mathbf q}\cdot Z_j).
\end{equation}
For $\mathbf q\parallel z$ the field shifts the $A_1$ modes from transverse (TO) to longitudinal (LO) frequencies, and 8 frequencies remain. For $\mathbf q\parallel y$ each $E$ pair splits into a TO partner along $x$ and an LO partner along $y$: $3+1+4+4=12$. The field is a polar vector, odd under inversion, so it cannot make the cubic modes active either.

In backscattering, written $z(xy)\bar z$ for light travelling along $z$ with incident and scattered polarizations $x$ and $y$, the tensors give
\begin{center}
\begin{tabular}{lll}
$z(xx)\bar z$ & $3A_1({\rm LO})+B_1$ & 4 lines\\
$z(xy)\bar z$ & none & 0 lines\\
$y(zz)\bar y$ & $3A_1({\rm TO})$ & 3 lines\\
$y(xz)\bar y$ & $4E({\rm TO})$ & 4 lines
\end{tabular}
\end{center}

\section{A worked cell}

Symmetry permits the couplings; a model with explicit bonds gives them definite values. The cell has $a=0.400$ nm, $c=0.404$ nm, and shifts of $0.006$, $-0.010$ and $-0.005$ nm for Ti, apical O and basal O. Central springs join different sublattices out to 0.38 nm, with strengths 100 (Ti--O), 15 (Ba--O), 15 (O--O) and 10 N/m (Ba--Ti) at the cubic distances, falling exponentially with bond length over 0.05 nm. Only Ti--O bonds are polarizable, with $\alpha_\parallel=(2r/a)^4$ along the bond and $\alpha_\perp=\tfrac12(2r/a)^2$ across it, in arbitrary units.

Diagonalizing the cubic model gives $T_{1u}$ levels at 145.4, 261.7 and 583.9 cm$^{-1}$ and $T_{2u}$ at 252.3 cm$^{-1}$. The tetragonal levels are as follows; the share is the sum of squared elements of $\alpha^{(m)}$, without thermal or frequency factors, divided by the total over all modes.
\begin{center}
\begin{tabular}{rlr@{\qquad}rlr}
cm$^{-1}$ & & share & cm$^{-1}$ & & share\\ \hline
143.7 & $E$ & 1.0\% & 259.4 & $E$ & 9.9\%\\
144.7 & $A_1$ & 0.9\% & 261.5 & $A_1$ & 10.9\%\\
250.0 & $E$ & 3.2\% & 580.8 & $E$ & 7.1\%\\
251.2 & $B_1$ & 0.6\% & 585.4 & $A_1$ & 66.5\%
\end{tabular}
\end{center}
The bonds were specified without group theory, yet the eigenspaces have the derived multiplicities, and every tetragonal mode scatters. The shares differ by a factor of about 100, which shows how little ``active'' says about strength.

For the field, rough Born charges of $2.7$ (Ba), $7.2$ (Ti), $-5.7$ (O along its Ti bond) and $-2.1$ (O across it), in units of $e$, sum to zero. With refractive index 2.4, $\varepsilon_\infty=2.4^2=5.76$. This is the value at the laser wavelength; the electronic permittivity at phonon frequencies is somewhat smaller, which raises the longitudinal levels (the highest by about 30 cm$^{-1}$ if $\varepsilon_\infty=5.2$). The $A_1$ frequencies change from 144.7, 261.5, 585.4 to 145.1, 355.4, 880.9 cm$^{-1}$; the lowest hardly moves, while the highest rises by about 300 cm$^{-1}$. The field is a large correction to the upper two frequencies, but for $\mathbf q$ along $z$ or $y$ it leaves the selection rules intact. For an oblique $\mathbf q$ in the $yz$ plane it mixes $A_1$ modes with the $E$ partners moving along $y$, and one line can then appear in both the $zz$ and $yz$ components.

One $E$ mode reads 250.0 cm$^{-1}$ in both its TO and LO forms. It lies beside the $B_1$ mode and close to the cubic $T_{2u}$ level, which has no dipole because a dipole is $T_{1u}$. Its dipole must vanish as the distortion is removed, so a small splitting is expected. The model counts the two as distinct, with a separation above $10^{-5}$ cm$^{-1}$, but a spectrometer would see one line.

\section{Comparison of the estimate with the solution}

\textbf{Counting.} The estimate found 8 tetragonal frequencies, as does the exact analysis. It went wrong in treating every triplet as a vector. Restricting the cubic characters to the eight operations of $4mm$ gives
\begin{equation}
T_{1u}\to A_1+E,\qquad T_{2u}\to B_1+E .
\end{equation}
One of the four singlets is thus $B_1$, not $A_1$. It has no dipole and is absent from $y(zz)\bar y$, which has three lines where the estimate would suggest four.

\textbf{Origin of the activity.} Stretching the cell to $c/a=1.01$ without polar shifts retains inversion. All modes stay odd and must be dark; the model gives a strength of $2\times10^{-23}$ of the tetragonal one, which is rounding error. With the cell edges held fixed, doubling a small polar distortion, from 5 to 10\% of the full shifts, multiplies the strength by 4.000, as Eq.~\eqref{eq:chain} predicts. In this five-atom cell, loss of inversion, not the tetragonal shape, turns the scattering on. The underlying condition is that atoms leave inversion centres: a centrosymmetric distortion that enlarges the cell, such as an antiphase tilt of the octahedra, also produces active modes.

\textbf{How dark is the cubic phase?} The scaling law also sizes the departures from ideal conditions. In the tetragonal cell Ti is off the midpoint of its apical oxygens by $\delta=0.006+0.010=0.016$ nm. If Ti in the cubic cell is displaced by $s$ along each axis, three chains contribute, and
\begin{equation}
\frac{I}{I_{\rm tet}}\sim\frac{3s^2}{\delta^2}.
\label{eq:ratio}
\end{equation}

First take thermal motion at 400 K. Along one axis Ti feels two Ti--O springs fully and eight Ba--Ti springs with weight $\cos^2=1/3$, so its stiffness is $2(100)+8(10)/3=226.7$ N/m. Treated as an independent classical oscillator, it has $s=\sqrt{k_BT/K}=0.0049$ nm. With the unrounded value $s=0.00494$ nm, Eq.~\eqref{eq:ratio} gives $3(0.00494/0.016)^2=0.29$; the full bond-polarizability model with Ti so displaced gives 0.33. For a static local displacement of 0.010 nm along $[111]$, $3s^2=(0.010)^2$ and the estimate is 0.39, against 0.45. The estimate omits displacements across the chains and the basal chains of the tetragonal cell, yet lies within about 15\% of the model in both cases. Both ratios grow as $s^2$, so this is one agreement rather than two, and its closeness depends on the chosen bond polarizabilities.

Both ratios assume the same Ti displacement in every cell, so they give only the order of magnitude of second-order and disorder-induced scattering. They also hold the oxygens fixed; letting all atoms move thermally roughly doubles the thermal ratio in this model. Random displacements average to zero in amplitude but not in intensity, so the light appears although the average crystal is cubic. It need not form sharp zone-centre lines, since neither process restricts the phonons to $\mathbf q=0$.

The finite wavevector matters far less. For 532 nm light in backscattering,
\begin{equation}
q=\frac{4\pi n}{\lambda}=\frac{4\pi(2.4)}{532\ {\rm nm}}=0.0567\ {\rm nm}^{-1},
\end{equation}
or 0.7\% of the zone edge $\pi/a$. Inversion reverses $\mathbf q$ as well as $Q_m$, so an amplitude linear in $qa$ is allowed. Its intensity is of order $(qa)^2=5\times10^{-4}$ relative to an allowed process of ordinary strength.

\textbf{The real material.} The cell edges, shifts, charges and index are rough values for BaTiO$_3$, which is cubic above roughly 390 K. The springs are not fitted. They omit the dipolar forces that soften the lowest polar mode, so the model has no soft mode, and its frequencies should not be used to assign a measured spectrum. Real cubic BaTiO$_3$ does show broad Raman bands, which the first-order rule does not forbid.

Films and crystals with several domain orientations break the assumption of a single polar axis. Under normal incidence with parallel polarizations, a domain with its polar axis along the light shows $A_1$(LO), together with $B_1$ unless the polarization lies at $45^\circ$ to the cell edges, whereas one with its axis in the surface along the polarization shows only $A_1$(TO). In this model the highest $A_1$ line then moves from 881 to 585 cm$^{-1}$. Its strength changes as well, mainly because the tensor element involved is $xx$ in the first case and $zz$ in the second, and partly because the field changes the eigenvector. In a real crystal the field also modulates the polarizability directly through the electro-optic effect; this alters LO intensities without changing their symmetry, and the model omits it. The comparison assumes domains much wider than the phonon wavelength $2\pi/q\approx110$ nm; in finer patterns the field is no longer that of a plane wave in a uniform crystal. The numerical output below lists the characters, the mode frequencies and shares, and the number of lines in each polarized spectrum.

\section*{Computed values}
\begin{verbatim}
cell: a = 0.400 nm, c = 0.404 nm
shifts Ti, apical O, basal O: 0.006, -0.01, -0.005 nm
springs (N/m): TiO 100, BaO 15, OO 15, BaTi 10; decay length 0.05 nm
masses Ba, Ti, O: 137.3, 47.87, 16.0 u
Born charges Ba, Ti, O par, O perp: 2.7, 7.2, -5.7, -2.1 e
cubic: 48 operations; class, size, unmoved atoms, chi, chi(alpha)
  1       1  5   15   6
  m(100)  3  5    5   2
  2(100)  3  5   -5   2
  -1      1  5  -15   6
  m(110)  6  3    3   2
  4       6  3    3   0
  2(110)  6  3   -3   2
  -4      6  3   -3   0
  3       8  2    0   0
  -3      8  2    0   0
  all modes: 4T1u + T2u
  optical: 3T1u + T2u; polarizability: A1g + Eg + T2g
  model modes (1/cm): T1u 145.4, T2u 252.3, T1u 261.7, T1u 583.9
tetragonal: 8 operations; class, size, unmoved atoms, chi, chi(alpha)
  1       1  5   15   6
  m(100)  2  5    5   2
  2(100)  1  5   -5   2
  m(110)  2  3    3   2
  4       2  3    3   0
  all modes: 4A1 + B1 + 5E
  optical: 3A1 + B1 + 4E; polarizability: 2A1 + B1 + B2 + E
  model modes: frequency (1/cm), irrep, share of Raman strength
    143.7  E   1.03e-02
    144.7  A1  8.53e-03
    250.0  E   3.15e-02
    251.2  B1  5.94e-03
    259.4  E   9.90e-02
    261.5  A1  1.09e-01
    580.8  E   7.10e-02
    585.4  A1  6.65e-01
  correlation T1u -> A1 + E
  correlation T2u -> B1 + E
strained centrosymmetric cell, Raman strength / tetragonal: 2e-23
strength ratio when a small polar distortion doubles: 4.000
distinct frequencies: no field 8, q along z 8, q along y 12
A1(TO): 144.7, 261.5, 585.4; A1(LO): 145.1, 355.4, 880.9 1/cm
E(TO): 143.7, 250.0, 259.4, 580.8 1/cm
E(LO): 144.0, 250.0, 354.1, 877.8 1/cm
lines in z(xx)z: 4, z(xy)z: 0, y(zz)y: 3, y(xz)y: 4
laser 532 nm = 2.33 eV, refractive index 2.4
backscattering q = 0.0567 1/nm = 0.0072 of zone edge
(q a)^2 = 5.1e-04
Ti site stiffness 226.7 N/m; thermal rms at 400 K: 0.0049 nm per axis
strength with Ti at thermal rms / tetragonal: 0.33
strength with Ti 0.010 nm off centre along [111] / tetragonal: 0.45
\end{verbatim}
